# Why AgCl has its valence maximum at L: a program that tests the result

```python
"""Why a rocksalt silver halide has its valence maximum at L.
Result under test: Ag d - Cl p coupling vanishes at Gamma and X by inversion,
but at L it repels a p doublet with squared coupling
    lambda = 6*Vsigma**2 + 4*Vpi**2,
which is the largest value in the zone if |Vpi| < |Vsigma|/sqrt(2).
The antibonding doublet then lies above Gamma if
    lambda > (E_Gamma - E_pL)*(E_Gamma - E_d),
while the Ag s conduction minimum stays at Gamma: the gap is indirect.
Symbols: theta = k*a/2 (three components), a = lattice constant,
Vsigma, Vpi = p-d two-centre hoppings, E_pL = p doublet at L without d.
Energies in eV, lengths in nm. Parameters are rough, in the AgCl regime.
Orbital order: Ag s, five Ag d, Cl s, three Cl p.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto

rng = np.random.default_rng(7)
LATTICE = 0.55
BASE = dict(e_s=7.5, e_d=-1.0, e_p=0.0, e_cls=-12.0,
            pd_sigma=-1.0, pd_pi=0.4, sp=1.0,
            pp_sigma=0.20, pp_pi=-0.02, ag_ss=-0.15,
            ss=0.0, sd=0.0, dd_sigma=0.0, dd_pi=0.0, dd_delta=0.0,
            crystal_field=0.0)

GAMMA = np.zeros(3)
X_POINT = np.array([np.pi, 0.0, 0.0])
L_POINT = np.full(3, np.pi / 2)
S_POINT = np.array([np.pi / 2, np.pi / 2, 0.0])

# d orbitals as normalized symmetric traceless tensors
def symmetric_pair(i, j):
    tensor = np.zeros((3, 3))
    tensor[i, j] = tensor[j, i] = 1 / np.sqrt(2)
    return tensor

D_TENSORS = np.array([symmetric_pair(0, 1), symmetric_pair(1, 2),
                      symmetric_pair(2, 0),
                      np.diag([1.0, -1.0, 0.0]) / np.sqrt(2),
                      np.diag([-1.0, -1.0, 2.0]) / np.sqrt(6)])

# vectors between ion sites in units of a/2
CUBE = [np.array(n, float) for n in product((-1, 0, 1), repeat=3)]
NEAR = [n for n in CUBE if np.abs(n).sum() == 1]
SAME = [n for n in CUBE if np.abs(n).sum() == 2]


def d_amplitudes(unit):
    """Sigma amplitude and pi vector of every d orbital along a bond."""
    sigma = np.sqrt(1.5) * np.einsum('aij,i,j->a', D_TENSORS, unit, unit)
    pi_vec = np.sqrt(2) * (D_TENSORS @ unit)
    pi_vec = pi_vec - np.outer(pi_vec @ unit, unit)
    return sigma, pi_vec


def hamiltonian(theta, par, shift=np.zeros(3)):
    """Slater-Koster bond sum; shift = Cl sublattice displacement / (a/2)."""
    theta = np.atleast_2d(theta)
    half = np.zeros((len(theta), 10, 10), complex)
    for n in NEAR:
        bond = n + shift
        length = np.linalg.norm(bond)
        unit = bond / length
        sigma, pi_vec = d_amplitudes(unit)
        m = np.zeros((10, 10))
        m[0, 6] = par['ss'] / length**2
        m[0, 7:] = par['sp'] * unit / length**2
        m[1:6, 6] = par['sd'] * sigma / length**4
        m[1:6, 7:] = -(par['pd_sigma'] * np.outer(sigma, unit)
                       + par['pd_pi'] * pi_vec) / length**4
        half += np.exp(1j * theta @ n)[:, None, None] * m
    for n in SAME:
        unit = n / np.linalg.norm(n)
        sigma, pi_vec = d_amplitudes(unit)
        m = np.zeros((10, 10))
        m[0, 0] = par['ag_ss']
        p_sig, p_pi = np.outer(sigma, sigma), pi_vec @ pi_vec.T
        m[1:6, 1:6] = (par['dd_sigma'] * p_sig + par['dd_pi'] * p_pi
                       + par['dd_delta'] * (np.eye(5) - p_sig - p_pi))
        uu = np.outer(unit, unit)
        m[7:, 7:] = par['pp_sigma'] * uu + par['pp_pi'] * (np.eye(3) - uu)
        half += 0.5 * np.exp(1j * theta @ n)[:, None, None] * m
    t2g = par['e_d'] - 0.4 * par['crystal_field']
    eg = par['e_d'] + 0.6 * par['crystal_field']
    site = [par['e_s'], t2g, t2g, t2g, eg, eg, par['e_cls']] + 3 * [par['e_p']]
    half += 0.5 * np.diag(site)
    return half + half.conj().transpose(0, 2, 1)


# spin-orbit operator from orbital angular momentum
LEVI = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[i, j, k], LEVI[i, k, j] = 1, -1
L_P = -1j * LEVI
L_D = np.array([[[np.trace(qa @ (lk @ qb - qb @ lk)) for qb in D_TENSORS]
                 for qa in D_TENSORS] for lk in L_P])
assert np.allclose(sum(m @ m for m in L_D), 6 * np.eye(5))
assert np.allclose(L_D[0] @ L_D[1] - L_D[1] @ L_D[0], 1j * L_D[2])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def band_edges(theta, par, xi_d=0.0, xi_p=0.0, shift=np.zeros(3)):
    """Highest valence and lowest conduction energy at each theta."""
    h = hamiltonian(theta, par, shift)
    if xi_d == 0 and xi_p == 0:
        e = np.linalg.eigvalsh(h)
        return e[:, 8], e[:, 9]
    h2 = np.zeros((len(h), 20, 20), complex)
    h2[:, :10, :10] = h
    h2[:, 10:, 10:] = h
    for spin, ld, lp in zip(PAULI, L_D, L_P):
        orbital = np.zeros((10, 10), complex)
        orbital[1:6, 1:6] = xi_d * ld
        orbital[7:, 7:] = xi_p * lp
        h2 += np.kron(spin / 2, orbital)
    e = np.linalg.eigvalsh(h2)
    return e[:, 17], e[:, 18]


def top(theta, par, **kw):
    return band_edges(theta, par, **kw)[0][0]


# zone grid containing Gamma (first entry), X, L and S
N_GRID = 16
recip = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
frac = np.array(list(product(range(N_GRID), repeat=3))) / N_GRID
GRID = np.pi * frac @ recip
IS_L = np.all(np.abs(np.abs(np.sin(GRID)) - 1) < 1e-9, axis=1)
assert IS_L.sum() == 4

# ---- selection rule from integrals over real-space Gaussian orbitals ----
def gaussian_coupling(sites, ag_shift_nm=(0, 0, 0)):
    """Kinetic-energy integrals: Ag d (5) with Cl p (3) on every site."""
    atoms = [['Ag', tuple(10 * np.array(ag_shift_nm, float))]]
    atoms += [['Cl', tuple(10 * LATTICE / 2 * n)] for n in sites]
    mol = gto.M(atom=atoms, unit='Angstrom', verbose=0,
                spin=(47 + 17 * len(sites)) % 2,
                basis={'Ag': [[2, [0.8, 1.0]]], 'Cl': [[1, [0.3, 1.0]]]})
    block = mol.intor('int1e_kin')[:5, 5:].reshape(5, len(sites), 3)
    return block, mol


def bloch_sum(block, sites, theta):
    return np.einsum('anp,n->ap', block, np.exp(1j * np.array(sites) @ theta))


many = [np.array(n, float) for n in product(range(-3, 4), repeat=3)
        if sum(n) % 2 and np.dot(n, n) <= 11]
block, _ = gaussian_coupling(many)
size = {name: np.linalg.norm(bloch_sum(block, many, th), 2) for name, th in
        (('G', GAMMA), ('X', X_POINT), ('L', L_POINT))}
assert size['G'] < 1e-9 * size['L'] and size['X'] < 1e-9 * size['L']
TEST_SHIFT = 0.01
moved, _ = gaussian_coupling(many, (0, 0, TEST_SHIFT))
broken = np.linalg.norm(bloch_sum(moved, many, GAMMA), 2) / size['L']
assert broken > 0.01

near_block, near_mol = gaussian_coupling(NEAR)
ix = [i for i, n in enumerate(NEAR) if n[0] == 1][0]
g_sigma = -near_block[4, ix, 0] / (np.sqrt(3) / 2)
g_pi = -near_block[0, ix, 1]
found = np.linalg.svd(bloch_sum(near_block, NEAR, L_POINT),
                      compute_uv=False)**2
expected = [16 * g_pi**2] + 2 * [6 * g_sigma**2 + 4 * g_pi**2]
assert np.allclose(np.sort(found), np.sort(expected), rtol=1e-7, atol=0)

# ---- closed coupling matrix against the bond sum ----
def closed_matrix(theta, v_sigma, v_pi):
    s = np.sin(theta)
    m = (4 * v_pi**2 - 2 * v_sigma**2) * np.outer(s, s)
    for i in range(3):
        m[i, i] = 4 * v_sigma**2 * s[i]**2 + 4 * v_pi**2 * (s @ s - s[i]**2)
    return m


def direct_lambda(theta, par):
    t = hamiltonian(theta, par)[:, 1:6, 7:]
    return np.linalg.svd(t, compute_uv=False)[:, 0]**2


for th in rng.uniform(-np.pi, np.pi, (30, 3)):
    t = hamiltonian(th, BASE)[0, 1:6, 7:]
    gram = t.conj().T @ t
    assert np.allclose(gram, closed_matrix(th, BASE['pd_sigma'],
                                           BASE['pd_pi']), atol=1e-11)

# ---- largest coupling sits at L for every tested ratio ----
scatter = rng.uniform(-np.pi, np.pi, (4000, 3))
for ratio in (0.0, 0.2, 0.4, 0.65, 0.9):
    par = dict(BASE, pd_sigma=-1.0, pd_pi=ratio)
    on_grid = direct_lambda(GRID, par)
    bound = max(6 + 4 * ratio**2, 16 * ratio**2)
    assert np.allclose(on_grid[IS_L], bound, atol=1e-10)
    assert on_grid.max() < bound + 1e-10
    assert direct_lambda(scatter, par).max() < bound + 1e-10
    if 0 < ratio < 1 / np.sqrt(2):
        assert on_grid[~IS_L].max() < bound - 1e-4
    if ratio == 0:
        assert abs(direct_lambda(S_POINT, par)[0] - bound) < 1e-10

# pure p-d model: no p-p hopping, conduction s decoupled
pure = dict(BASE, pp_sigma=0.0, pp_pi=0.0, sp=0.0)
pure_top = band_edges(GRID, pure)[0]
assert pure_top[~IS_L].max() < pure_top[IS_L].min() - 1e-4

# ---- level formula, weights and antibonding sign at L ----
lam = 6 * BASE['pd_sigma']**2 + 4 * BASE['pd_pi']**2
e_gamma = BASE['e_p'] + 4 * BASE['pp_sigma'] + 8 * BASE['pp_pi']
e_pl = BASE['e_p'] + 2 * (BASE['pp_sigma'] - BASE['pp_pi'])
root = np.sqrt(((e_pl - BASE['e_d']) / 2)**2 + lam)
upper = (e_pl + BASE['e_d']) / 2 + root
lower = (e_pl + BASE['e_d']) / 2 - root
levels, states = np.linalg.eigh(hamiltonian(L_POINT, BASE)[0])
assert np.allclose(levels[7:9], upper, atol=1e-10)
assert np.sum(np.abs(levels - lower) < 1e-9) == 2
assert abs(top(GAMMA, BASE) - e_gamma) < 1e-10
no_pd = dict(BASE, pd_sigma=0.0, pd_pi=0.0)
h_pd = (hamiltonian(L_POINT, BASE) - hamiltonian(L_POINT, no_pd))[0]
state = states[:, 8]
d_weight = np.sum(np.abs(state[1:6])**2)
bond_energy = np.vdot(state, h_pd @ state).real
assert abs(d_weight - 0.5 * (1 - (e_pl - BASE['e_d']) / (2 * root))) < 1e-10
assert bond_energy > 0 and abs(bond_energy - lam / root) < 1e-9
low_state = states[:, np.argmin(np.abs(levels - lower))]
assert np.vdot(low_state, h_pd @ low_state).real < 0

# ---- band edges in the whole zone and the control without p-d ----
valence, conduction = band_edges(GRID, BASE)
assert valence[~IS_L].max() < valence[IS_L].min() - 1e-4
assert np.argmin(conduction) == 0
assert abs(conduction[0] - (BASE['e_s'] + 12 * BASE['ag_ss'])) < 1e-10
valence_0, conduction_0 = band_edges(GRID, no_pd)
assert np.argmax(valence_0) == 0 and np.argmin(conduction_0) == 0
without_s = band_edges(GRID, dict(BASE, sp=0.0))[0]
assert np.all(valence <= without_s + 1e-10)
assert np.allclose(valence[IS_L], without_s[IS_L], atol=1e-10)

# ---- threshold: formula against a root of diagonalized levels ----
def offset_at_scale(g):
    par = dict(BASE, pd_sigma=g * BASE['pd_sigma'], pd_pi=g * BASE['pd_pi'])
    return top(L_POINT, par) - top(GAMMA, par)


critical = brentq(offset_at_scale, 0.01, 1.0, xtol=1e-12)
threshold = (e_gamma - e_pl) * (e_gamma - BASE['e_d'])
assert abs(critical - np.sqrt(threshold / lam)) < 1e-8

# ---- results ----
indirect = conduction.min() - valence.max()
direct_gamma = conduction[0] - valence[0]
smallest_direct = (conduction - valence).min()
assert indirect < smallest_direct - 0.01
to_nm = const.h * const.c / const.e * 1e9
print(f"lattice constant (rough): {LATTICE:.2f} nm")
print(f"Ag s, Ag d, Cl p levels: {BASE['e_s']:.2f}, {BASE['e_d']:.2f}, "
      f"{BASE['e_p']:.2f} eV")
print(f"p-d hopping sigma, pi: {BASE['pd_sigma']:.2f}, "
      f"{BASE['pd_pi']:.2f} eV")
print(f"Cl-Cl p hopping sigma, pi: {BASE['pp_sigma']:.2f}, "
      f"{BASE['pp_pi']:.2f} eV")
print(f"Ag s-Cl p, Ag s-Ag s hopping: {BASE['sp']:.2f}, "
      f"{BASE['ag_ss']:.2f} eV")
print(f"Gaussian test, coupling Gamma/L: {size['G'] / size['L']:.1e}")
print(f"Gaussian test, coupling X/L: {size['X'] / size['L']:.1e}")
print(f"same Gamma/L, Ag moved {TEST_SHIFT:.3f} nm: {broken:.3f}")
print(f"lambda of L doublet: {lam:.3f} eV^2")
print(f"lambda of L singlet: {16 * BASE['pd_pi']**2:.3f} eV^2")
print(f"lambda at S: {direct_lambda(S_POINT, BASE)[0]:.3f} eV^2")
print(f"p level at Gamma: {e_gamma:.3f} eV")
print(f"p doublet at L without d: {e_pl:.3f} eV")
print(f"root R at L: {root:.4f} eV")
print(f"antibonding, bonding doublets at L: {upper:.3f}, {lower:.3f} eV")
print(f"p-d push at L: {upper - e_pl:.3f} eV")
print(f"Cl-Cl term, L minus Gamma: {e_pl - e_gamma:.3f} eV")
print(f"valence top, L minus Gamma: {upper - e_gamma:.3f} eV")
print(f"valence top at X: {top(X_POINT, BASE):.3f} eV")
print(f"valence top at S: {top(S_POINT, BASE):.3f} eV")
print(f"d weight of L top: {d_weight:.3f}")
print(f"p-d bond energy of L top: {bond_energy:+.3f} eV")
print(f"lambda at which L passes Gamma: {threshold:.3f} eV^2")
print(f"p-d hopping scale at which L passes Gamma: {critical:.3f}")
print(f"conduction edge at Gamma: {conduction[0]:.3f} eV")
print(f"conduction edge at L: {conduction[IS_L][0]:.3f} eV")
print(f"indirect gap L-Gamma: {indirect:.3f} eV = {to_nm / indirect:.0f} nm")
print(f"direct gap at Gamma: {direct_gamma:.3f} eV = "
      f"{to_nm / direct_gamma:.0f} nm")
print(f"smallest direct gap on grid: {smallest_direct:.3f} eV")
print(f"gap without p-d, direct at Gamma: "
      f"{conduction_0.min() - valence_0.max():.3f} eV")

# ---- sizes of neglected effects, rough parameters ----
dd = dict(dd_sigma=-0.08, dd_pi=0.04, dd_delta=-0.01)
cf = dict(crystal_field=0.2)
cl_s = dict(ss=-0.5, sd=-0.5)
so = dict(xi_d=0.22, xi_p=0.07)
print(f"d-d sigma, pi, delta: {dd['dd_sigma']:.2f}, {dd['dd_pi']:.2f}, "
      f"{dd['dd_delta']:.2f} eV")
print(f"crystal field eg-t2g: {cf['crystal_field']:.2f} eV")
print(f"Cl 3s level: {BASE['e_cls']:.1f} eV; hopping to Ag s, d: "
      f"{cl_s['ss']:.2f}, {cl_s['sd']:.2f} eV")
print(f"spin-orbit constants Ag d, Cl p: {so['xi_d']:.2f}, "
      f"{so['xi_p']:.2f} eV")
print("columns in eV: L-Gamma, L-S, gap, grid maximum-L")
cases = [('base', {}, {}), ('d-d hopping', dd, {}), ('crystal field', cf, {}),
         ('Cl 3s', cl_s, {}), ('spin-orbit', {}, so),
         ('all four', {**dd, **cf, **cl_s}, so)]
for name, change, spin in cases:
    par = dict(BASE, **change)
    v, c = band_edges(GRID, par, **spin)
    at_l = top(L_POINT, par, **spin)
    over_gamma = at_l - top(GAMMA, par, **spin)
    over_s = at_l - top(S_POINT, par, **spin)
    assert over_gamma > 0
    excess = max(0.0, v.max() - at_l)
    print(f"{name}: {over_gamma:.3f}, {over_s:.3f}, "
          f"{c.min() - v.max():.3f}, {excess:.4f} eV")

# frozen relative displacement of the sublattices at the temperature of use
TEMPERATURE, PHONON = 300.0, 0.013
masses = near_mol.atom_mass_list(isotope_avg=True)
reduced = masses[0] * masses[1] / (masses[0] + masses[1]) * const.atomic_mass
thermal = const.k * TEMPERATURE / const.e
omega = PHONON * const.e / const.hbar
rms = np.sqrt(const.hbar / (2 * reduced * omega)
              / np.tanh(PHONON / (2 * thermal))) * 1e9
shift = np.array([0.0, 0.0, rms / (LATTICE / 2)])
gamma_coupling = np.linalg.norm(hamiltonian(GAMMA, BASE, shift)[0, 1:6, 7:], 2)
assert gamma_coupling > 0.01
gamma_rise = top(GAMMA, BASE, shift=shift) - top(GAMMA, BASE)
l_change = top(L_POINT, BASE, shift=shift) - top(L_POINT, BASE)
print(f"temperature: {TEMPERATURE:.0f} K, thermal energy: {thermal:.4f} eV")
print(f"optical phonon energy (rough): {PHONON:.3f} eV")
print(f"rms relative displacement, along one cube axis only: {rms:.4f} nm")
print(f"p-d coupling at Gamma, displaced: {gamma_coupling:.3f} eV")
print(f"change of Gamma top, displaced: {gamma_rise:+.3f} eV")
print(f"change of L top, displaced: {l_change:+.3f} eV")
print("finished without a failed check")
```

Printed output:

```
lattice constant (rough): 0.55 nm
Ag s, Ag d, Cl p levels: 7.50, -1.00, 0.00 eV
p-d hopping sigma, pi: -1.00, 0.40 eV
Cl-Cl p hopping sigma, pi: 0.20, -0.02 eV
Ag s-Cl p, Ag s-Ag s hopping: 1.00, -0.15 eV
Gaussian test, coupling Gamma/L: 2.3e-17
Gaussian test, coupling X/L: 9.7e-17
same Gamma/L, Ag moved 0.010 nm: 0.107
lambda of L doublet: 6.640 eV^2
lambda of L singlet: 2.560 eV^2
lambda at S: 6.000 eV^2
p level at Gamma: 0.640 eV
p doublet at L without d: 0.440 eV
root R at L: 2.6755 eV
antibonding, bonding doublets at L: 2.396, -2.956 eV
p-d push at L: 1.956 eV
Cl-Cl term, L minus Gamma: -0.200 eV
valence top, L minus Gamma: 1.756 eV
valence top at X: 0.080 eV
valence top at S: 2.273 eV
d weight of L top: 0.365
p-d bond energy of L top: +2.482 eV
lambda at which L passes Gamma: 0.328 eV^2
p-d hopping scale at which L passes Gamma: 0.222
conduction edge at Gamma: 5.700 eV
conduction edge at L: 8.777 eV
indirect gap L-Gamma: 3.304 eV = 375 nm
direct gap at Gamma: 5.060 eV = 245 nm
smallest direct gap on grid: 5.034 eV
gap without p-d, direct at Gamma: 5.060 eV
d-d sigma, pi, delta: -0.08, 0.04, -0.01 eV
crystal field eg-t2g: 0.20 eV
Cl 3s level: -12.0 eV; hopping to Ag s, d: -0.50, -0.50 eV
spin-orbit constants Ag d, Cl p: 0.22, 0.07 eV
columns in eV: L-Gamma, L-S, gap, grid maximum-L
base: 1.756, 0.122, 3.304, 0.0000 eV
d-d hopping: 1.728, 0.095, 3.332, 0.0000 eV
crystal field: 1.793, 0.116, 3.267, 0.0000 eV
Cl 3s: 1.756, 0.122, 3.799, 0.0000 eV
spin-orbit: 1.742, 0.136, 3.283, 0.0000 eV
all four: 1.748, 0.098, 3.772, 0.0000 eV
temperature: 300 K, thermal energy: 0.0259 eV
optical phonon energy (rough): 0.013 eV
rms relative displacement, along one cube axis only: 0.0156 nm
p-d coupling at Gamma, displaced: 0.730 eV
change of Gamma top, displaced: +0.278 eV
change of L top, displaced: +0.024 eV
finished without a failed check
```
